# Choosing the Number of Random Walks for Supply-Grid Voltages: a numerical check

```python
"""
Result under test: in a resistive supply net G u = I (u = drop below VDD,
I >= 0 = load currents), an absorbing walk that adds c_i = I_i/G_ii at each
visit has mean total u_x.  If U >= max(u), then
    Var <= 2 U u_x - u_x^2,
    P(|mean of M walks - u_x| >= eps)
        <= 2 exp(-M eps^2 / (2 U (2 u_x + eps))).
Walk cost is compared with sparse Cholesky elimination of the whole grid and
of a local window whose boundary values bracket the unknown drop.  Only the
final window is charged, not the search for its size.
Symbols: w = drop bound from one bump cell, ell = mean number of moves,
M = number of walks, delta = allowed failure probability.
SI units are used internally; printed units are stated on each line.
"""
import math
import time
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.stats import norm


def build_grid(rows, cols, g_wire, g_bump, bump):
    """Conductance matrix, assembled from the list of wires."""
    idx = np.arange(rows * cols).reshape(rows, cols)
    a = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
    b = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
    wires = sp.coo_matrix((np.full(a.size, g_wire), (a, b)),
                          shape=(idx.size, idx.size)).tocsr()
    wires = wires + wires.T
    diagonal = np.asarray(wires.sum(axis=1)).ravel() + g_bump * bump.ravel()
    return (sp.diags(diagonal) - wires).tocsc()


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def bump_map(cells, m):
    one = np.zeros((m, m))
    one[m // 2, m // 2] = 1.0
    return np.tile(one, (cells, cells))


def nested_order(r0, r1, c0, c1):
    """Nested dissection: both halves first, separating line last."""
    if r0 >= r1 or c0 >= c1:
        return []
    if r1 - r0 >= c1 - c0:
        mid = (r0 + r1) // 2
        return (nested_order(r0, mid, c0, c1)
                + nested_order(mid + 1, r1, c0, c1)
                + [(mid, c) for c in range(c0, c1)])
    mid = (c0 + c1) // 2
    return (nested_order(r0, r1, c0, mid)
            + nested_order(r0, r1, mid + 1, c1)
            + [(r, mid) for r in range(r0, r1)])


def elimination(rows, cols):
    """Symbolic Cholesky: off-diagonal column counts and the ordering."""
    order = nested_order(0, rows, 0, cols)
    place = {node: k for k, node in enumerate(order)}
    children = [[] for _ in order]
    structure = [None] * len(order)
    counts = np.zeros(len(order), dtype=np.int64)
    for k, (r, c) in enumerate(order):
        s = set()
        for node in ((r + 1, c), (r - 1, c), (r, c + 1), (r, c - 1)):
            j = place.get(node, -1)
            if j > k:
                s.add(j)
        for child in children[k]:
            s |= structure[child]
            structure[child] = None
        s.discard(k)
        structure[k] = s
        counts[k] = len(s)
        if s:
            children[min(s)].append(k)
    return counts, order


def operation_counts(rows, cols):
    counts, _ = elimination(rows, cols)
    factor_ops = int(np.sum((counts + 1) ** 2))
    solve_ops = int(4 * counts.sum() + 2 * counts.size)
    return factor_ops, solve_ops, int(counts.sum() + counts.size)


# ---- Exact distribution on a small grid: moments and tail bounds ----------
rng = np.random.default_rng(12345)
small = build_grid(5, 5, 1.0, 3.0, bump_map(1, 5)).toarray()
ds = np.diag(small)
p_small = np.diag(1 / ds) @ (np.diag(ds) - small)
absorb = 1 - p_small.sum(axis=1)
c_small = rng.integers(0, 4, 25).astype(float)
u_small = np.linalg.solve(small, ds * c_small)
s_small = np.linalg.solve(small, ds * c_small * (2 * u_small - c_small))
K = 8192
phase = np.exp(-2j * np.pi * np.arange(K // 2 + 1)[:, None] * c_small / K)
systems = np.eye(25)[None] - phase[:, :, None] * p_small[None]
phi = np.linalg.solve(systems, (phase * absorb)[:, :, None])[:, 0, 0]
del systems
pmf = np.fft.irfft(phi, K)[:3000]
values = np.arange(3000.0)
u0, U0 = u_small[0], u_small.max()
assert abs(pmf.sum() - 1) < 1e-9
assert abs(pmf @ values / u0 - 1) < 1e-8
assert abs(pmf @ values**2 / s_small[0] - 1) < 1e-8
for k in range(2, 5):
    assert pmf @ values**k <= math.factorial(k) * U0**(k - 1) * u0
M0 = 40
sum_pmf = np.fft.irfft(phi**M0, K)
mean_values = np.arange(K) / M0
for fraction in (0.2, 0.4, 0.6):
    e0 = fraction * u0
    upper_tail = sum_pmf[mean_values - u0 >= e0].sum()
    lower_tail = sum_pmf[u0 - mean_values >= e0].sum()
    upper_bound = math.exp(-M0 * e0**2 / (2 * U0 * (2 * u0 + e0)))
    lower_bound = math.exp(-M0 * e0**2 / (4 * U0 * u0))
    assert upper_tail <= upper_bound and lower_tail <= lower_bound
    if fraction == 0.4:
        tail_example = (upper_tail + lower_tail, 2 * upper_bound)

# ---- Symbolic elimination against a numerical dense factor ----------------
one_bump = np.zeros((7, 6))
one_bump[3, 2] = 1
counts, order = elimination(7, 6)
perm = np.array([r * 6 + c for r, c in order])
dense = build_grid(7, 6, 1.0, 1.0, one_bump).toarray()[np.ix_(perm, perm)]
chol = np.linalg.cholesky(dense)
assert np.array_equal((np.abs(chol) > 1e-12).sum(axis=0), counts + 1)

# ---- Copper supply grid; material and package values are rough ------------
VDD, pitch, width, thick = 0.75, 12e-6, 2e-6, 0.9e-6
rho, r_bump, peak_power = 2.2e-8, 0.020, 2e6
m, cells = 11, 18
L = m * cells
n = L * L
r_wire = rho * pitch / (width * thick)
g, gb = 1 / r_wire, 1 / r_bump
i_max = peak_power * pitch**2 / VDD
rr, cc = np.indices((L, L))
distance2 = (rr / L - 0.6)**2 + (cc / L - 0.4)**2
activity = 0.25 + 0.75 * np.exp(-distance2 / (2 * 0.15**2))
load = (i_max * activity * rng.uniform(0.6, 1.0, (L, L))).ravel()
bumps = bump_map(cells, m)
G = build_grid(L, L, g, gb, bumps)
D = G.diagonal()
t0 = time.perf_counter()
lu = factor(G)
u = lu.solve(load)
direct_time = time.perf_counter() - t0
assert np.max(np.abs(G @ u - load)) < 1e-9 * i_max * n
c_node = load / D
second = lu.solve(load * (2 * u - c_node))
variance = second - u**2
ell = lu.solve(D)

# One reflecting cell supplies chip-wide bounds.
cell_bump = bump_map(1, m)
cell_lu = factor(build_grid(m, m, g, gb, cell_bump))
w_cell = cell_lu.solve(np.full(m * m, i_max))
w = np.tile(w_cell.reshape(m, m), (cells, cells)).ravel()
U = w.max()
assert np.max(np.abs(G @ w - i_max)) < 1e-8 * i_max
assert np.all(u <= w * (1 + 1e-10))
assert np.all(variance <= (2 * U * u - u**2) * (1 + 1e-9))
ell_cell = cell_lu.solve(4 * g + gb * cell_bump.ravel())
ell_bound = np.tile(ell_cell.reshape(m, m), (cells, cells)).ravel()
assert np.all(ell <= ell_bound * (1 + 1e-9))
half_G = build_grid(L // 2, L // 2, g, gb, bump_map(cells // 2, m))
ell_half = factor(half_G).solve(half_G.diagonal())[55 * (L // 2) + 55]
ell_full = ell[121 * L + 77]
assert abs(ell_half / ell_full - 1) < 0.01

# ---- Walks use a neighbour table made from geometry, not from G -----------
neighbour = np.full((n, 5), -1, dtype=np.int64)
weights = np.zeros((n, 5))
for k, (dr, dc) in enumerate(((1, 0), (-1, 0), (0, 1), (0, -1))):
    r2, c2 = rr + dr, cc + dc
    inside = ((r2 >= 0) & (r2 < L) & (c2 >= 0) & (c2 < L)).ravel()
    neighbour[inside, k] = (r2 * L + c2).ravel()[inside]
    weights[inside, k] = g
weights[:, 4] = gb * bumps.ravel()
cumulative = np.cumsum(weights / weights.sum(axis=1)[:, None], axis=1)[:, :4]
gain = load / weights.sum(axis=1)


def run_walks(start, number):
    total, moves = np.zeros(number), np.zeros(number)
    alive = np.arange(number)
    position = np.full(number, start)
    while alive.size:
        total[alive] += gain[position]
        moves[alive] += 1
        draw = rng.random(alive.size)
        choice = (draw[:, None] >= cumulative[position]).sum(axis=1)
        position = neighbour[position, choice]
        keep = position >= 0
        alive, position = alive[keep], position[keep]
    return total, moves


eps, delta, ops_per_move = 0.25e-3, 0.01, 10
G_rows = G.tocsr()


def local_window(x):
    """Smallest centred window with guaranteed midpoint error <= eps."""
    r, c = divmod(x, L)
    for h in range(3, L):
        ra, rb = max(0, r - h), min(L, r + h + 1)
        ca, cb = max(0, c - h), min(L, c + h + 1)
        sub = (np.arange(ra, rb)[:, None] * L + np.arange(ca, cb)).ravel()
        outside = w.copy()
        outside[sub] = 0
        rows_sub = G_rows[sub]
        local_lu = factor(rows_sub[:, sub])
        centre = np.searchsorted(sub, x)
        low = local_lu.solve(load[sub])[centre]
        high = local_lu.solve(load[sub] - rows_sub @ outside)[centre]
        assert low <= u[x] + 1e-12 and u[x] <= high + 1e-12
        if (high - low) / 2 <= eps:
            f_ops, s_ops, _ = operation_counts(rb - ra, cb - ca)
            return h, low, high, sub.size, f_ops + 2 * s_ops
    raise AssertionError("no window found")


def z_score(sample, exact):
    return abs(sample.mean() - exact) / (sample.std(ddof=1)
                                       / math.sqrt(sample.size))


queries = (("hot", 121 * L + 77), ("bump", 115 * L + 82),
           ("corner", 0), ("quiet", 33 * L + 154))
results, total_moves, walk_time = [], 0, 0.0
for name, x in queries:
    M = math.ceil(2 * U * (2 * w[x] + eps) * math.log(2 / delta) / eps**2)
    t0 = time.perf_counter()
    sample, moves = run_walks(x, M)
    walk_time += time.perf_counter() - t0
    total_moves += moves.sum()
    assert abs(sample.mean() - u[x]) <= eps
    assert z_score(sample, u[x]) < 5
    assert z_score(sample**2, second[x]) < 5
    assert z_score(moves, ell[x]) < 5
    M_normal = math.ceil((norm.ppf(1 - delta / 2)
                          * math.sqrt(variance[x]) / eps)**2)
    results.append((name, x, M, M_normal, sample.mean(),
                    sample.std(ddof=1) / math.sqrt(M), local_window(x)))

# ---- Elimination cost and its growth --------------------------------------
f_half, s_half, _ = operation_counts(L // 2, L // 2)
f_full, s_full, nnz_full = operation_counts(L, L)
growth = math.log(f_full / f_half) / math.log(4)
assert 1.4 < growth < 1.65
full_ops = f_full + s_full
million_ops = f_full * (1e6 / n)**1.5

# ---- Size of neglected effects --------------------------------------------
hot_factor = 1 + 0.0039 * 80
u_hot = factor(build_grid(L, L, g / hot_factor, gb, bumps)).solve(load)
scatter = 3 / 8 * 39e-9 * (1 / width + 1 / thick)
u_scatter = factor(build_grid(L, L, g / (1 + scatter), gb, bumps)).solve(load)
u_load = factor(G + sp.diags(load / VDD)).solve(load)
field = u.reshape(L, L)
max_current = g * max(np.abs(np.diff(field, axis=0)).max(),
                      np.abs(np.diff(field, axis=1)).max())
density = max_current / (width * thick) / 1e10
bump_current = load.sum() / cells**2
assert abs((gb * u * bumps.ravel()).sum() / load.sum() - 1) < 1e-8
decap = 10e-9 * (m * pitch * 1e3)**2
droop = 0.3 * bump_current * math.sqrt(0.1e-9 / decap)

# ---- Output ---------------------------------------------------------------
print(f"Supply {VDD:.2f} V; node pitch {pitch*1e6:.0f} um; nodes {L} x {L} = {n}")
print(f"Strap width {width*1e6:.1f} um, thickness {thick*1e6:.1f} um")
print(f"Resistivity (rough) {rho*1e8:.1f} uOhm cm; segment {r_wire:.4f} Ohm")
print(f"Bump resistance (rough) {r_bump*1e3:.0f} mOhm; bump cell {m} x {m} nodes")
print(f"Peak power density (rough) {peak_power/1e6:.1f} W/mm2")
print(f"Largest allowed node load {i_max*1e3:.3f} mA; total load {load.sum():.3f} A")
print(f"Largest drop {u.max()*1e3:.3f} mV; one-cell bound U {U*1e3:.3f} mV")
print(f"Target error {eps*1e3:.2f} mV; failure probability per node {delta:.2f}")
for name, x, M, M_normal, estimate, error, window in results:
    print(f"{name}: row {x//L}, column {x%L}; direct voltage {(VDD-u[x])*1e3:.3f} mV")
    print(f"  drop direct {u[x]*1e3:.3f}, walks {estimate*1e3:.3f}, std error {error*1e3:.3f} mV")
    print(f"  walk std {math.sqrt(variance[x])*1e3:.3f} mV; cell bound w {w[x]*1e3:.3f} mV")
    print(f"  walks guaranteed {M}, normal estimate {M_normal}; mean moves {ell[x]:.1f}")
    h, low, high, size, w_ops = window
    print(f"  window half-width {h} nodes, size {size}; bracket {low*1e3:.3f}-{high*1e3:.3f} mV")
    print(f"  million operations: walks {ops_per_move*M*ell[x]/1e6:.2f}, window {w_ops/1e6:.3f}")
print(f"Hot-type node mean moves: {L//2}-wide grid {ell_half:.2f}, {L}-wide {ell_full:.2f}")
print(f"Chip-independent bound on mean moves {ell_bound.max():.1f}")
print(f"Operations charged per move (chosen) {ops_per_move}")
print(f"Full factor {f_full/1e6:.2f} million operations; one solve {s_full/1e6:.2f} million")
print(f"Factor entries {nnz_full}; {L//2}-wide factor {f_half/1e6:.2f} million operations")
print(f"Growth exponent of factor cost with node number {growth:.3f}")
_, xh, Mh, Nh, _, _, win_h = results[0]
cost_h = ops_per_move * Mh * ell[xh]
cost_n = ops_per_move * Nh * ell[xh]
print(f"Crossover hot-type queries (nested dissection): guaranteed {full_ops/cost_h:.2f}, normal {full_ops/cost_n:.2f}")
print(f"Crossover local windows (final size only, search not charged) against full factor {full_ops/win_h[4]:.1f} queries")
print(f"Extrapolated factor at 1e6 nodes {million_ops/1e9:.2f} billion operations")
print(f"Extrapolated crossover: guaranteed {million_ops/cost_h:.0f}, normal {million_ops/cost_n:.0f}")
print(f"Wall time: full direct {direct_time:.3f} s; four walk queries {walk_time:.3f} s")
print(f"Array-Python time per move {walk_time/total_moves*1e9:.1f} ns")
print(f"Small exact test, 40 walks, 40% error: probability {tail_example[0]:.4f}, bound {tail_example[1]:.4f}")
print(f"Whole strap resistivity scaled for 80 K hotter, bumps unchanged: largest drop changes {(u_hot.max()-u.max())*1e3:+.3f} mV")
print(f"Diffuse surface scattering: {scatter*100:.2f} %; drop changes {(u_scatter.max()-u.max())*1e3:+.3f} mV")
print(f"Load proportional to voltage: largest drop changes {(u_load.max()-u.max())*1e3:+.4f} mV")
print(f"Via stack of 2 Ohm between grid and each load (rough): at most {2*load.max()*1e3:.3f} mV extra")
print(f"Equal ground net: about {u.max()*1e3:.3f} mV extra rail loss")
print(f"Droop at chip-average bump current, no shared package inductance, 30% step, 0.1 nH/bump, 10 nF/mm2 (rough): {droop*1e3:.2f} mV")
print(f"Largest strap current density {density:.3f} MA/cm2")
print("OK")
```

Output:

```
Supply 0.75 V; node pitch 12 um; nodes 198 x 198 = 39204
Strap width 2.0 um, thickness 0.9 um
Resistivity (rough) 2.2 uOhm cm; segment 0.1467 Ohm
Bump resistance (rough) 20 mOhm; bump cell 11 x 11 nodes
Peak power density (rough) 2.0 W/mm2
Largest allowed node load 0.384 mA; total load 4.279 A
Largest drop 3.097 mV; one-cell bound U 4.239 mV
Target error 0.25 mV; failure probability per node 0.01
hot: row 121, column 77; direct voltage 746.910 mV
  drop direct 3.090, walks 3.014, std error 0.033 mV
  walk std 2.640 mV; cell bound w 4.239 mV
  walks guaranteed 6272, normal estimate 740; mean moves 302.0
  window half-width 27 nodes, size 3025; bracket 2.834-3.312 mV
  million operations: walks 18.94, window 2.792
bump: row 115, column 82; direct voltage 749.323 mV
  drop direct 0.677, walks 0.669, std error 0.043 mV
  walk std 1.752 mV; cell bound w 0.929 mV
  walks guaranteed 1516, normal estimate 326; mean moves 67.0
  window half-width 12 nodes, size 625; bracket 0.348-0.837 mV
  million operations: walks 1.02, window 0.235
corner: row 0, column 0; direct voltage 749.168 mV
  drop direct 0.832, walks 0.832, std error 0.010 mV
  walk std 0.777 mV; cell bound w 4.239 mV
  walks guaranteed 6272, normal estimate 65; mean moves 284.0
  window half-width 27 nodes, size 784; bracket 0.742-1.191 mV
  million operations: walks 17.81, window 0.334
quiet: row 33, column 154; direct voltage 749.142 mV
  drop direct 0.858, walks 0.854, std error 0.010 mV
  walk std 0.791 mV; cell bound w 4.239 mV
  walks guaranteed 6272, normal estimate 67; mean moves 301.8
  window half-width 27 nodes, size 3025; bracket 0.761-1.239 mV
  million operations: walks 18.93, window 2.792
Hot-type node mean moves: 99-wide grid 301.91, 198-wide 302.03
Chip-independent bound on mean moves 302.0
Operations charged per move (chosen) 10
Full factor 133.01 million operations; one solve 5.06 million
Factor entries 1283983; 99-wide factor 15.12 million operations
Growth exponent of factor cost with node number 1.568
Crossover hot-type queries (nested dissection): guaranteed 7.29, normal 61.77
Crossover local windows (final size only, search not charged) against full factor 49.4 queries
Extrapolated factor at 1e6 nodes 17.14 billion operations
Extrapolated crossover: guaranteed 905, normal 7667
Wall time: full direct 0.288 s; four walk queries 1.035 s
Array-Python time per move 184.7 ns
Small exact test, 40 walks, 40% error: probability 0.0067, bound 0.5517
Whole strap resistivity scaled for 80 K hotter, bumps unchanged: largest drop changes +0.773 mV
Diffuse surface scattering: 2.36 %; drop changes +0.058 mV
Load proportional to voltage: largest drop changes -0.0110 mV
Via stack of 2 Ohm between grid and each load (rough): at most 0.768 mV extra
Equal ground net: about 3.097 mV extra rail loss
Droop at chip-average bump current, no shared package inductance, 30% step, 0.1 nH/bump, 10 nF/mm2 (rough): 3.00 mV
Largest strap current density 0.470 MA/cm2
OK
```
